Block recursion and off-diagonal Green functions on a dislocation-core site

1. Conventions and statement

I want the 5 × 5 Green matrix of the d orbitals on one atom in a dislocation core of bcc Mo. I assume no point symmetry at that atom, so I keep all the off-diagonal elements. I work with a finite cluster, an orthonormal basis of N orbitals and a Hermitian Hamiltonian H that is independent of energy. A dagger marks the Hermitian conjugate and ᵀ the transpose. A number added to a matrix stands for that multiple of the unit matrix.

The p starting orbitals are the columns of an N × p matrix U₀, with U₀†U₀ = 1 and p = 5 for the core site. The Green matrix and the moment matrices are

  G(E) = U₀†(E − H)⁻¹U₀,  Mₙ = U₀†HⁿU₀.  (1)

The energy E lies off the real axis, or on it below the lowest eigenvalue of H.

By a rotation I mean a rigid turn of the cluster with the orbital axes held fixed, and a prime marks the turned cluster. The five real d orbitals of an atom transform with a real orthogonal 5 × 5 matrix D. The whole basis transforms with the block-diagonal orthogonal matrix O that has one such block per atom. I assume that H follows the geometry:

  H′ = OHOᵀ,  U₀′ = U₀ = OU₀Dᵀ.  (2)

There are four statements to prove. First, G = g₀ is given by a finite matrix continued fraction,

  gₙ = [E − Aₙ − Bₙ₊₁† gₙ₊₁ Bₙ₊₁]⁻¹,
  G = [E − A₀ − B₁†(E − A₁ − …)⁻¹B₁]⁻¹,  (3)

with Hermitian Aₙ. Second, its first coefficients obey

  A₀ = M₁,  B₁†B₁ = M₂ − M₁².  (4)

Third, I define the level-L approximation G⁽ᴸ⁾ by setting g_L = 0 in (3), so that L diagonal blocks remain. At every level

  G⁽ᴸ⁾′ = DG⁽ᴸ⁾Dᵀ,  Tr G⁽ᴸ⁾′ = Tr G⁽ᴸ⁾.  (5)

Fourth, for real H and two different starting orbitals μ and ν,

  G_μν = (G₊₊ − G₋₋)/2,  |±⟩ = (|μ⟩ ± |ν⟩)/√2,  (6)

where each G±± = ⟨±|(E − H)⁻¹|±⟩ has a scalar continued fraction.

2. First route: a change of basis followed by elimination

Step 1. I build a chain of blocks on which H is block tridiagonal. Starting from U₀, I define

  Aₙ = Uₙ†HUₙ,
  Rₙ = HUₙ − UₙAₙ − Uₙ₋₁Bₙ†,  (7)

with the last term absent for n = 0. If Rₙ = 0, I stop. Otherwise I take any orthonormal basis of the column space of Rₙ as the columns of Uₙ₊₁ and put Bₙ₊₁ = Uₙ₊₁†Rₙ. Then

  Rₙ = Uₙ₊₁Bₙ₊₁,  Bₙ₊₁†Bₙ₊₁ = Rₙ†Rₙ.  (8)

If the columns of Rₙ are independent, one choice is the Hermitian root Bₙ₊₁ = (Rₙ†Rₙ)^(1/2). If they are dependent, the new block is narrower than the last and Bₙ₊₁ is rectangular, with independent rows. In either case (7) and (8) combine to

  HUₙ = Uₙ₋₁Bₙ† + UₙAₙ + Uₙ₊₁Bₙ₊₁.  (9)

I prove by induction that the blocks are mutually orthogonal. Suppose that U₀ to Uₙ are. The definition of Aₙ gives Uₙ†Rₙ = Aₙ − Aₙ = 0. For the preceding block I move the Hermitian H to the left and use (9):

  Uₙ₋₁†Rₙ = (HUₙ₋₁)†Uₙ − Bₙ† = Bₙ† − Bₙ† = 0.

For m < n − 1 I have Uₘ†Rₙ = (HUₘ)†Uₙ. This vanishes because, by (9), HUₘ reaches no further than block m + 1. So Rₙ, and with it Uₙ₊₁, is orthogonal to all earlier blocks. Each new block adds at least one orthonormal vector to a space of dimension N, and the chain therefore stops.

Step 2. By (9), H maps the span of the finished chain into itself, and so does (E − H)⁻¹. I can therefore compute G inside this span. There H is a block-tridiagonal matrix T₀, with Aₙ on the diagonal, Bₙ₊₁ below Aₙ and Bₙ₊₁† to its right.

Let Tₙ be what remains of T₀ after I delete the blocks before n, and let gₙ be the top left block of (E − Tₙ)⁻¹. Each Tₙ is a projection of H on a subspace, so its eigenvalues are real and lie between the extreme eigenvalues of H. The inverse thus exists at the energies I allow, and g₀ = G.

I split the first block column of (E − Tₙ)⁻¹ into its top block gₙ and the remainder Y. Let C be the block column that couples block n to the rest: it has Bₙ₊₁ at the top and zeros below. The equations for gₙ and Y are

  (E − Aₙ)gₙ − C†Y = 1,
  −Cgₙ + (E − Tₙ₊₁)Y = 0.

The second gives Y = (E − Tₙ₊₁)⁻¹Cgₙ. The zeros in C select the top left block of this inverse, so that

  C†(E − Tₙ₊₁)⁻¹C = Bₙ₊₁†gₙ₊₁Bₙ₊₁.

The first equation then reads (E − Aₙ − Bₙ₊₁†gₙ₊₁Bₙ₊₁)gₙ = 1, which is (3). The last block of the chain has no coupling term. The same elimination applied to the first L blocks shows that G⁽ᴸ⁾ is the Green matrix of H projected on those blocks.

Step 3. The definition (7) gives A₀ = M₁ and R₀ = HU₀ − U₀M₁. With (8),

  B₁†B₁ = (U₀†H − M₁U₀†)(HU₀ − U₀M₁)
     = M₂ − M₁² − M₁² + M₁² = M₂ − M₁².

This is (4).

Step 4. I now run the construction on the turned cluster, allowing any choice of basis in each new block. I claim that there are unitary matrices Sₙ with

  Uₙ′ = OUₙSₙ†,  Aₙ′ = SₙAₙSₙ†,  Bₙ′ = SₙBₙSₙ₋₁†.  (10)

For n = 0 there is no B, and the other two relations follow from (2) with S₀ = D. Suppose that (10) holds up to n. Each of the three terms of Rₙ′ then has O on its left and Sₙ† on its right, so Rₙ′ = ORₙSₙ†. The column space of Rₙ′ is the image under O of the column space of Rₙ. Hence Uₙ₊₁′ and OUₙ₊₁ are two orthonormal bases of one space and differ by a unitary matrix, which I call Sₙ₊₁†. Substitution in Bₙ₊₁′ = Uₙ₊₁′†Rₙ′ and Aₙ₊₁′ = Uₙ₊₁′†H′Uₙ₊₁′ gives the rest of (10) at n + 1.

If gₙ₊₁′ = Sₙ₊₁gₙ₊₁Sₙ₊₁†, the factors Sₙ₊₁ cancel inside (3), leaving gₙ′ = SₙgₙSₙ†. The cut g_L = 0 satisfies this relation, so I can descend from n = L to n = 0. The result is G⁽ᴸ⁾′ = DG⁽ᴸ⁾Dᵀ. The cyclic property of the trace and DᵀD = 1 complete (5).

Step 5. For the scalar alternative I expand the two diagonal elements in the starting orbitals:

  G±± = (G_μμ + G_νν)/2 ± (G_μν + G_νμ)/2.

Their half difference is (G_μν + G_νμ)/2. A real Hermitian H is symmetric, so E − H and its inverse are symmetric, for complex E as well. Then G_μν = G_νμ, and (6) follows. Both states |±⟩ are normalised, so steps 1 and 2 with p = 1 give each G±± as a scalar continued fraction.

For complex H, I add the states (|μ⟩ ± i|ν⟩)/√2. Their diagonal elements are Q± = (G_μμ + G_νν)/2 ± i(G_μν − G_νμ)/2, and therefore

  G_μν = (G₊₊ − G₋₋)/2 − i(Q₊ − Q₋)/2.

3. Second route: repeated inversion of a rational matrix function

Here I construct no chain of states. Let εₖ be the distinct eigenvalues of H and Πₖ their projectors, and put Wₖ = U₀†ΠₖU₀. The spectral theorem gives

  G(E) = ∑ₖ Wₖ/(E − εₖ),  Wₖ ≥ 0,  ∑ₖ Wₖ = 1,  (11)

and Mₙ = ∑ₖ εₖⁿWₖ. The inequality means positive semidefinite. I call any finite sum of the form (11), of any matrix size, a normalised pole sum. I shall show that the inverse of such a sum contains another one. I argue at non-real E; the results are identities between rational functions and so extend to the real energies I allow.

Step 1. I locate the poles of G⁻¹. For a matrix X, I write Im X = (X − X†)/2i. From (11),

  Im G = −(Im E) ∑ₖ Wₖ/|E − εₖ|².

The weights sum to 1, so the sum on the right is positive definite. Off the real axis v†Gv is thus nonzero for every nonzero vector v, and G is invertible. Its inverse is a rational matrix function whose poles are real. In the upper half plane

  Im G⁻¹ = −G⁻¹(Im G)(G⁻¹)†

is positive definite.

Let η be a pole of G⁻¹ of order m, with leading term Z/(E − η)ᵐ. I approach it along the ray E − η = s·exp(iθ), with 0 < θ < π and s falling to zero. Positivity requires

  Im[(v†Zv) exp(−imθ)] ≥ 0

for all v and all these θ. If m ≥ 2, the phase sweeps a full circle, which forces v†Zv = 0 for all v and hence Z = 0. So the pole is simple. For m = 1 the phase sweeps a half circle, and the condition forces v†Zv to be real and not positive. Each pole ηⱼ of G⁻¹ therefore has a residue −Γⱼ with Γⱼ ≥ 0.

Step 2. I find the polynomial part of G⁻¹ from large E, where

  G = E⁻¹(1 + X),  X = M₁/E + M₂/E² + M₃/E³ + …

I expand (1 + X)⁻¹ = 1 − X + X² − X³ + …, keeping the order of the factors. The coefficients of 1/E, 1/E² and 1/E³ are −M₁, −M₂ + M₁² and −M₃ + M₁M₂ + M₂M₁ − M₁³. Thus

  G⁻¹ = E − M₁ − Δ/E − Θ/E² − …,
  Δ = M₂ − M₁²,
  Θ = M₃ − M₁M₂ − M₂M₁ + M₁³.  (12)

A rational function equals its polynomial part plus its pole terms, so

  G⁻¹ = E − M₁ − ∑ⱼ Γⱼ/(E − ηⱼ).  (13)

Comparison with (12) gives ∑ⱼ Γⱼ = Δ and ∑ⱼ ηⱼΓⱼ = Θ. In particular Δ ≥ 0.

Step 3. I normalise the sum in (13). If Δ = 0, every Γⱼ vanishes and G = (E − M₁)⁻¹. Otherwise I factor Δ = B₁†B₁, where B₁ has as many independent rows as Δ has nonzero eigenvalues. Rows made of the conjugate eigenvectors, each multiplied by the square root of its eigenvalue, give one such factor. The matrix K = B₁†(B₁B₁†)⁻¹ satisfies B₁K = 1, and KB₁ is the orthogonal projector on the range of Δ.

Since 0 ≤ Γⱼ ≤ Δ, each Γⱼ vanishes on the null space of Δ, and so Γⱼ = B₁†(K†ΓⱼK)B₁. I define

  g₁(E) = ∑ⱼ K†ΓⱼK/(E − ηⱼ).

Its weights are positive semidefinite and add up to K†ΔK = 1, so g₁ is a normalised pole sum. Equation (13) becomes

  G = [E − M₁ − B₁†g₁B₁]⁻¹.

This proves (4) and the first stage of (3). The argument applies unchanged to g₁, then to g₂, and so on, with Aₙ the first moment of gₙ. In particular A₁ = K†ΘK, or B₁†A₁B₁ = Θ. For invertible Δ, I can eliminate B₁ from the second level:

  G⁽²⁾ = [E − M₁ − Δ(EΔ − Θ)⁻¹Δ]⁻¹.  (14)

Step 4. I still have to show that the fraction ends. For two energies E and F, I evaluate [G(F)⁻¹ − G(E)⁻¹]/(F − E) in two ways. Writing the numerator as G(E)⁻¹[G(E) − G(F)]G(F)⁻¹ and using (11) gives the left side below, while (13) gives the right side:

  G(E)⁻¹ [∑ₖ Wₖ/((E − εₖ)(F − εₖ))] G(F)⁻¹
     = 1 + ∑ⱼ Γⱼ/((E − ηⱼ)(F − ηⱼ)).  (15)

I let E and F run over a set of non-real points more numerous than the poles of either sum, and arrange the values in one block matrix. On this set the functions 1/(E − εₖ) are linearly independent, as are the constant 1 and the functions 1/(E − ηⱼ). The invertible outer factors on the left do not change the rank. Equating the ranks of the two sides gives

  ∑ₖ rank Wₖ = p + ∑ⱼ rank Γⱼ.

The weights of g₁ have the same ranks as the Γⱼ. Each inversion therefore lowers the total rank of the weights by the current block size. This total is a finite non-negative integer, so after finitely many steps no pole term remains, and (3) is proved.

Step 5. Under a rotation, (2) leaves the εₖ unchanged and gives Wₖ′ = DWₖDᵀ. I treat the general case of two normalised pole sums related by g′ = SgS†, with S constant and unitary. Their inverses are related in the same way, and by (12) and (13) so are their first moments, their matrices Δ and their residues.

Let B and B′ be any factors of Δ and Δ′ of the kind used in step 3, and let K be the right inverse of B defined there. The square matrix V = B′SK satisfies

  V†V = K†S†Δ′SK = K†ΔK = 1,

so it is unitary. Because B′S vanishes on the null space of Δ, I also have VB = B′SKB = B′S, that is, B′ = VBS†. The pole terms of the two inverses now give

  B′†g₁′B′ = SB†g₁BS† = B′†(Vg₁V†)B′.

Since B′ has a right inverse, g₁′ = Vg₁V†. One inversion thus passes a unitary relation on to the next pair of pole sums.

Starting with S = D, I obtain a unitary matrix at each depth. In a fraction cut at any level, each inner unitary matrix meets its own conjugate and cancels. The outer D remains, which proves (5). Taking D = 1 shows that G⁽ᴸ⁾ is independent of the factorisations I choose.

Step 6. For a unit vector v in the starting block, v†Gv is a scalar normalised pole sum with weights v†Wₖv. Steps 1 to 4 with p = 1 give its continued fraction. For the two states |±⟩ the weights are

  wₖ± = [(Wₖ)_μμ + (Wₖ)_νν]/2 ± Re (Wₖ)_μν.

For real H the projectors Πₖ are real, and so are the Wₖ. Then (wₖ₊ − wₖ₋)/2 = (Wₖ)_μν at every pole. Dividing by E − εₖ and summing over k gives (6).

4. What the cut preserves

Each gₙ of the first route is the Green matrix of a Hermitian Tₙ, and hence a normalised pole sum. Its expansion (12) fixes Aₙ and Bₙ₊₁†Bₙ₊₁. The first route thus supplies one of the factorisations allowed in the second, and both give the same G⁽ᴸ⁾.

To find the error of the cut, I write gₙ⁽ᴸ⁾ for the tails of the cut fraction and subtract the two versions of (3):

  gₙ − gₙ⁽ᴸ⁾ = gₙBₙ₊₁†(gₙ₊₁ − gₙ₊₁⁽ᴸ⁾)Bₙ₊₁gₙ⁽ᴸ⁾.

At n = L the difference is g_L, which starts as 1/E at large E. Each step outwards supplies two more factors of 1/E and one pair of B matrices. Therefore

  G − G⁽ᴸ⁾ = P†P/E²ᴸ⁺¹ + higher powers of 1/E,
  P = B_L ⋯ B₂B₁.  (16)

Level L reproduces all moment matrices through order 2L − 1, including their off-diagonal elements. Its moment of order 2L falls short by P†P. With p = 1, (16) shows that two scalar fractions cut at level L and combined as in (6) also reproduce the moments of G_μν through order 2L − 1.

The scalar fractions do not inherit (5). At level 1 the sum of the five scalar fractions started on the individual orbitals is ∑_μ 1/(E − (M₁)_μμ). Its second moment is ∑_μ [(M₁)_μμ]², which is Tr M₁² minus the squared moduli of the off-diagonal elements of M₁. A rotation that changes the sum of those squares changes this moment. The block fraction at the same level has the invariant second moment Tr M₁².

5. A model core site

I evaluate the formulas for a model of a screw-dislocation core in a bcc d metal. No measured property of Mo enters, and the numbers belong to the model.

The z axis lies along [111]. The nearest-neighbour distance r₀ is both the period of the atomic columns along z and the length of the Burgers vector. Three neighbouring columns stand on a circle of radius (2√6/9)r₀ about the origin. I put atoms k = 0, 1, 2, 3 on this circle at polar angles 2πk/3, with heights 2kr₀/3 in the perfect lattice. I assume a displacement −r₀θ/2π along z, where θ is the polar angle about the dislocation line. The heights become

  zₖ = r₀(2k/3 − θₖ/2π),

with θₖ increasing with k and θ₃ = θ₀ + 2π. The line passes through the assumed point x = 0.15 r₀, y = 0.1 r₀.

Atom 0 carries the starting block. Its bonds to atoms 1, 2 and 3 have lengths 0.973 r₀, 1.142 r₀ and r₀. These bonds are unequal and not coplanar, so the identity is the sole point operation of the site.

For a bond of length r along the unit vector e, I assume the hopping block

  h = β(r)[−6 + (155/12)Λ − (35/12)Λ²],
  Λ = (e·ℓ)²,  β(r) = β₀(r₀/r)⁵.

Here ℓ stands for the three angular momentum matrices of the real d orbitals, in units of ħ. The matrix Λ is real, with eigenvalues 0, 1, 1, 4, 4, so the σ, π and δ bond integrals are −6β, 4β and −β. I couple all six pairs of atoms, with an assumed β₀ = 0.2 eV. The on-site block of each atom is an assumed fraction 0.1 of the sum of its three hopping blocks. Thus H is real and N = 20. Turning e changes Λ into DΛDᵀ, so (2) holds.

The on-site block of atom 0 is M₁, and its square cancels from M₂ − M₁². What remains is the sum of h² over the three bonds of that atom. Each bond contributes (36 + 2·16 + 2·1)β² = 70β² to the trace, so

  Tr B₁†B₁ = 70 ∑ β² = 7.2075 eV².

The recursion (7) and (8) gives 7.2075 eV². It produces four blocks of five columns and then stops.

The lowest eigenvalue of H is −1.95 eV, and I evaluate at E = −3 eV, below it. I also turn the atomic positions by π/4 about the x axis, rebuild H from the new bonds and repeat the recursion. The traces Tr G⁽ᴸ⁾, in eV⁻¹, are:

  L = 1: original −1.66892, turned −1.66892
  L = 2: original −2.05357, turned −2.05357
  L = 3: original −2.06760, turned −2.06760
  L = 4: original −2.06853, turned −2.06853

The two orientations agree at each level, as (5) requires. Direct inversion of the 20 × 20 matrix E − H gives −2.06853 eV⁻¹, equal to the value at level 4. The moment formula (14) of the second route gives −2.05357 eV⁻¹, equal to the value at level 2.

The trace of M₄ is 15.981 eV⁴, and level 2 retains 14.459 eV⁴. The difference is Tr P†P = 1.5219 eV⁴ with P = B₂B₁, in accordance with (16).

For the scalar fractions at level 2, I use (14) with p = 1. Their sum over the five orbitals is −2.02941 eV⁻¹ for the original cluster and −2.02131 eV⁻¹ for the turned one. This sum depends on the orientation although every bond length and bond angle is unchanged.

For the off-diagonal element I take μ = xy and ν = yz in the original cluster. Direct inversion gives G₊₊ = −0.370672 eV⁻¹ and G₋₋ = −0.413956 eV⁻¹. Their half difference is 0.02164 eV⁻¹, and the completed block fraction gives the same element, 0.02164 eV⁻¹. At level 2 the block fraction gives 0.02163 eV⁻¹, while the two scalar fractions give 0.02089 eV⁻¹. So (6) is an identity for the completed fractions, and the two ways of cutting them are different approximations.

6. What each route assumes

The first route assumes a Hermitian, energy-independent H on a finite space with an orthonormal basis, and an orthonormal starting block. Hermiticity removes the overlaps with all earlier blocks and puts Bₙ₊₁† opposite Bₙ₊₁. The route takes as its input the action of H on blocks of vectors. It does not require the Bₙ to be square or invertible. For (5) it uses both parts of (2): H follows the geometry, and the starting block is a complete shell that a rotation maps into itself. For (6) it uses the symmetry of H in the chosen basis.

The second route assumes the form (11): finitely many real poles, with positive semidefinite weights that sum to 1. Positivity makes the poles of the inverse real and simple and lets me factor Δ. Finiteness makes G rational and ends the rank count. Each inversion uses up two orders of moments, so level L takes M₁ through the moment of order 2L − 1 as its input, with no further reference to H or its basis. For (5) the route needs unchanged poles and Wₖ′ = DWₖDᵀ. For (6) it needs the elements (Wₖ)_μν to be real, which a real H guarantees.

Both routes assume, for (5), that whatever replaces g_L transforms as g_L does. Zero meets this condition. So does a multiple t(E) of the unit matrix, provided that the scalar t is the same for both orientations and the inverses in (3) exist. Neither route assumes any point symmetry of the site or any translational symmetry of the cluster.